# Velocity matrix elements of Bloch electrons from Wannier functions: verification in Python

```python
# Wannier-interpolated velocity matrix, Hartree atomic units (hbar = m = 1).
# Result under test, for an isolated group of bands:
#   vW(k) = dHW/dk + i [HW, AW],   vbar_mn = (U+ dHW U)_mn + i (e_m - e_n) (U+ AW U)_mn
# HW(k) = sum_R exp(ikR) <0m|H|Rn>,  AW(k) = sum_R exp(ikR) <0m|x|Rn>,  U+ HW U = diag(e).
# Entangled subspace: add Delta_mn = -<du_m|QH|u_n> - <u_m|HQ|du_n>, Q = 1 - projector.
# Reference: 1D crystal in plane waves, exact velocity matrix <u_m| dH_k/dk |u_n>.
# V(x) = sum_m [cos_m cos(m g x) + sin_m sin(m g x)], g = 2 pi / a; optional nonlocal term
# D sum_R |beta_R><beta_R| with beta(q) = exp(-q^2 s^2 / 2).
# Gauge: Loewdin-orthogonalised projections of Hermite-Gaussian trial functions.
import numpy as np
from math import factorial
from scipy.special import eval_hermite
from scipy.constants import physical_constants as pc

VAU = pc['atomic unit of velocity'][0]
EV = pc['Hartree energy in eV'][0]
GMAX, NPTS, NMESH = 16, 48, 65
GI = np.arange(-GMAX, GMAX + 1)
dag = lambda X: X.conj().T
cf = lambda z: f"{z.real:+.6f}{z.imag:+.6f}i"

def model(a, cos, sin, trials, sigma, D=0.0, s=0.7, shift=0.0):
    return dict(a=a, cos=cos, sin=sin, trials=trials, sigma=sigma, D=D, s=s, shift=shift)

def plane_wave(mod, k):
    g = 2*np.pi/mod['a']
    q = k + g*GI
    H = np.diag(q**2/2).astype(complex)
    for m in set(mod['cos']) | set(mod['sin']):
        Vm = (mod['cos'].get(m, 0)/2 + mod['sin'].get(m, 0)/2j)*np.exp(-1j*m*g*mod['shift'])
        H += Vm*np.eye(len(q), k=-m) + np.conj(Vm)*np.eye(len(q), k=m)
    beta = np.exp(-q**2*mod['s']**2/2)
    Vnl = mod['D']/mod['a']*np.outer(beta, beta)
    dH = np.diag(q) - mod['s']**2*(q[:, None] + q[None, :])*Vnl
    return q, H + Vnl, dH

def gauge(mod, k):
    q, H, dH = plane_wave(mod, k)
    E, c = np.linalg.eigh(H)
    sg = mod['sigma']
    G = np.array([(-1j)**n*eval_hermite(n, q*sg)*np.exp(-q**2*sg**2/2 - 1j*q*(t + mod['shift']))
                  / np.sqrt(2.0**n*factorial(n)) for t, n in mod['trials']]).T
    S = c[:, :2]
    if G.shape[1] == 3:   # two frozen bands plus one state that is not an eigenstate
        phi = G[:, 2] - S @ (dag(S) @ G[:, 2])
        S = np.column_stack([S, phi/np.linalg.norm(phi)])
    PG = S @ (dag(S) @ G)
    e, v = np.linalg.eigh(dag(PG) @ PG)
    return PG @ (v*e**-0.5) @ dag(v), H, dH, E, c, q

def build(mod, N):
    a, nw, M = mod['a'], len(mod['trials']), N*NPTS
    js = np.arange(N) - N//2
    ks = 2*np.pi*js/(N*a)
    coef, HW = np.zeros((M, nw), complex), []
    for j, k in zip(js, ks):
        C, H = gauge(mod, k)[:2]
        HW.append(dag(C) @ H @ C)
        coef[(j + N*GI) % M] = C
    w = np.fft.ifft(coef, axis=0)*M/(N*np.sqrt(a))
    dx = a/NPTS
    x = dx*np.arange(M)
    x = np.where(x >= N*a/2, x - N*a, x)
    HW = np.array(HW)
    HR = np.einsum('rk,kmn->rmn', np.exp(-1j*np.outer(js*a, ks)), HW)/N
    xR = np.array([dx*dag(w) @ (x[:, None]*np.roll(w, R*NPTS, axis=0)) for R in js])
    SR = np.array([dx*dag(w) @ np.roll(w, R*NPTS, axis=0) for R in js])
    SR[N//2] -= np.eye(nw)
    assert abs(SR).max() < 1e-9
    return dict(R=js*a, ks=ks, HW=HW, HR=HR, xR=xR, tau=xR[N//2].diagonal().real)

def eig_fixed(H):
    e, U = np.linalg.eigh(H)
    big = U[abs(U).argmax(axis=0), np.arange(len(e))]
    return e, U*(abs(big)/big)

def interp(W, k):
    ph = np.exp(1j*k*W['R'])
    H = np.einsum('r,rmn->mn', ph, W['HR'])
    dH = np.einsum('r,rmn->mn', 1j*W['R']*ph, W['HR'])
    A = np.einsum('r,rmn->mn', ph, W['xR'])
    return H, dH, A, dH + 1j*(H @ A - A @ H)

def centre_convention(R, HR, tau, k):
    d = R[:, None, None] + tau[None, None, :] - tau[None, :, None]
    return (np.exp(1j*k*d)*HR).sum(0), (1j*d*np.exp(1j*k*d)*HR).sum(0)

def deriv(f, k, h=1e-3):
    return (8*(f(k+h) - f(k-h)) - (f(k+2*h) - f(k-2*h)))/(12*h)

FRAC = [0.13, 0.3, -0.62, 0.91]

def check_isolated(mod, W):
    out = dict(full=0, bare=0, centre=0, wdiag=0, vp=0)
    for f in FRAC:
        k = f*np.pi/mod['a']
        C, H, dHk, E, c, q = gauge(mod, k)
        vex = dag(C) @ dHk @ C
        Hw, dH, A, v = interp(W, k)
        e, U = eig_fixed(Hw)
        assert abs(e - E[:2]).max() < 1e-8
        assert abs(v - vex).max() < 1e-6
        dC = deriv(lambda t: gauge(mod, t)[0], k)
        assert abs(1j*dag(C) @ dC - A).max() < 1e-6
        Hb, Ab, vb = dag(U) @ dH @ U, dag(U) @ A @ U, dag(U) @ vex @ U
        slope = deriv(lambda t: gauge(mod, t)[3][:2], k)
        assert abs(Hb.diagonal() - slope).max() < 1e-6
        assert abs(Hb.diagonal() - vb.diagonal()).max() < 1e-6
        assert abs(Hb[0, 1] + 1j*(e[0] - e[1])*Ab[0, 1] - vb[0, 1]) < 1e-6
        ref = C @ U
        def aligned(t):
            ct = gauge(mod, t)[4][:, :2]
            o = np.einsum('gn,gn->n', ct.conj(), ref)
            return ct*(o/abs(o))
        AH = 1j*dag(ref) @ deriv(aligned, k)
        assert abs(AH[0, 1] - Ab[0, 1] - 1j*Hb[0, 1]/(e[1] - e[0])) < 1e-6
        assert abs(1j*(e[0] - e[1])*AH[0, 1] - vb[0, 1]) < 1e-6
        T, t = np.diag(np.exp(1j*k*W['tau'])), np.diag(W['tau'])
        vc = T @ centre_convention(W['R'], W['HR'], W['tau'], k)[1] @ dag(T)
        assert abs(vc - dH - 1j*(Hw @ t - t @ Hw)).max() < 1e-9
        vals = dict(full=abs(v - vex).max(), bare=abs(Hb[0, 1] - vb[0, 1]),
                    centre=abs((dag(U) @ vc @ U)[0, 1] - vb[0, 1]), wdiag=abs((vex - dH)[0, 0]),
                    vp=abs(vex - dag(C) @ (q[:, None]*C)).max())
        out = {n: max(out[n], vals[n]) for n in out}
    return out

def pxp_gauge(mod, W, x0, k, L=28):
    a, N = mod['a'], len(W['R'])
    cells = np.arange(-L, L + 1)
    X = np.zeros((len(cells), 2, len(cells), 2), complex)
    for i, R1 in enumerate(cells):
        for j, R2 in enumerate(cells):
            if abs(R2 - R1) <= N//2:
                X[i, :, j, :] = W['xR'][R2 - R1 + N//2]
        X[i, :, i, :] += R1*a*np.eye(2)
    xs, vec = np.linalg.eigh(X.reshape(2*len(cells), -1))
    pick = np.sort(np.argsort(abs(xs - x0))[:2])
    tau, cc = xs[pick], vec[:, pick].reshape(len(cells), 2, 2)
    Wk = np.einsum('kr,rma->kma', np.exp(-1j*np.outer(W['ks'], cells*a)), cc)
    Hn = np.einsum('kma,kmn,knb->kab', Wk.conj(), W['HW'], Wk)
    HR = np.einsum('rk,kab->rab', np.exp(-1j*np.outer(W['R'], W['ks'])), Hn)/N
    res = []
    for t in (tau, 0*tau):
        H, dH = centre_convention(W['R'], HR, t, k)
        U = eig_fixed(H)[1]
        res.append(abs((dag(U) @ dH @ U)[0, 1]))
    c, q = gauge(mod, k)[4:]
    assert abs(res[0] - abs(np.vdot(c[:, 0], q*c[:, 1]))) < 1e-6
    return tau, res

sp = [(0.0, 0), (0.0, 1)]
mA = model(6.0, {1: -0.8}, {2: 0.1}, sp, 1.0)
mB = model(8.0, {2: -0.6, 1: 0.05}, {1: 0.04}, [(0.0, 0), (4.0, 0)], 0.9)
mN = model(6.0, {1: -0.8}, {2: 0.1}, sp, 1.0, D=0.3)
mS = model(6.0, {1: -0.8}, {2: 0.1}, sp, 1.0, shift=1.3)
mD = model(8.0, {2: -0.6}, {}, [(0.0, 0), (4.0, 0)], 0.9)
mE = model(6.0, {1: -0.8}, {2: 0.1}, sp + [(0.0, 2)], 1.0)
WA, WB, WN, WS, WD, WE = [build(m, NMESH) for m in (mA, mB, mN, mS, mD, mE)]
rA, rB, rN = check_isolated(mA, WA), check_isolated(mB, WB), check_isolated(mN, WN)
assert rA['bare'] > 0.1 and rA['centre'] > 0.1 and rA['wdiag'] > 1e-5
assert rB['bare'] > 0.02 and rB['centre'] < 0.3*rB['bare'] and rN['vp'] > 1e-3

k = 0.3*np.pi/mA['a']
C, H, dHk, E, c, q = gauge(mA, k)
Hw, dH, A, v = interp(WA, k)
e, U = eig_fixed(Hw)
Hb, Ab, vb = dag(U) @ dH @ U, dag(U) @ A @ U, dag(U) @ v @ U
vex = dag(C @ U) @ (q[:, None]*(C @ U))
slope = deriv(lambda t: gauge(mA, t)[3][:2], k)
print(f"plane waves {len(GI)}, mesh N = {NMESH}, grid {NPTS} points/cell, test k/(pi/a) = {FRAC}")
print(f"velocity unit = {VAU:.6e} m/s, 1 Ha = {EV:.5f} eV")
print(f"A: a = {mA['a']} bohr, cos {mA['cos']} Ha, sin {mA['sin']} Ha, sigma = {mA['sigma']} bohr")
print(f"A: k = 0.3 pi/a = {k:.6f} 1/bohr")
print(f"A: centres = {WA['tau'][0]:.6f}, {WA['tau'][1]:.6f} bohr")
n0 = NMESH//2
for R in (0, 1, 2):
    print(f"A: H(R={R}a) 11,12,21,22 =", *[f"{z.real:+.6f}" for z in WA['HR'][n0+R].ravel()], "Ha")
for R in (0, 1, 2):
    print(f"A: x(R={R}a) 11,12,21,22 =", *[f"{z.real:+.6f}" for z in WA['xR'][n0+R].ravel()], "bohr")
assert abs(WA['HR'].imag).max() < 1e-9 and abs(WA['xR'].imag).max() < 1e-9
for nm, X, u in (("HW", Hw, "Ha"), ("dHW", dH, "a.u."), ("AW", A, "bohr"), ("vW", v, "a.u.")):
    print(f"A: {nm} 11 = {X[0,0].real:+.6f}, 22 = {X[1,1].real:+.6f}, 12 = {cf(X[0,1])} {u}")
print("A: U 11,12,21,22 =", *[cf(z) for z in U.ravel()])
print(f"A: e1, e2, e3(exact) = {e[0]:.6f}, {e[1]:.6f}, {E[2]:.6f} Ha")
print(f"A: e2 - e1 = {e[1]-e[0]:.6f} Ha = {(e[1]-e[0])*EV:.4f} eV")
print(f"A: dHbar 11, 22 = {Hb[0,0].real:+.6f}, {Hb[1,1].real:+.6f} a.u.")
print(f"A: exact p 11, 22 = {vex[0,0].real:+.6f}, {vex[1,1].real:+.6f} a.u.")
print(f"A: band slopes = {slope[0]:+.6f}, {slope[1]:+.6f} a.u.")
print(f"A: v11, v22 = {vb[0,0].real*VAU:+.4e}, {vb[1,1].real*VAU:+.4e} m/s")
print(f"A: Abar 11, 22 = {Ab[0,0].real:+.6f}, {Ab[1,1].real:+.6f}, 12 = {cf(Ab[0,1])} bohr")
print(f"A: dHbar 12 = {cf(Hb[0,1])} a.u., modulus {abs(Hb[0,1]):.6f}")
print(f"A: i(e1-e2)Abar 12 = {cf(1j*(e[0]-e[1])*Ab[0,1])} a.u.")
print(f"A: vbar 12 = {cf(vb[0,1])} a.u., exact p 12 = {cf(vex[0,1])} a.u.")
print(f"A: |v12| = {abs(vb[0,1]):.6f} a.u. = {abs(vb[0,1])*VAU:.4e} m/s")
print(f"A: |dHbar12|^2/|v12|^2 = {abs(Hb[0,1])**2/abs(vb[0,1])**2:.4e}")
print(f"A: Wannier-gauge (i[H,A])_11 = {(v - dH)[0,0].real:+.6f} a.u.")
errs = [abs(interp(build(mA, N), k)[3] - dag(C) @ dHk @ C).max() for N in (5, 9, 17)]
assert errs[0] > errs[1] > errs[2]
print("A: max|vW error| at N = 5, 9, 17:", *[f"{x:.2e}" for x in errs], "a.u.")
tau, res = pxp_gauge(mA, WA, 0.0, k)
print(f"A: PxP centres = {tau[0]:+.6f}, {tau[1]:+.6f} bohr")
print(f"A: PxP gauge |v12| with centres = {res[0]:.6f}, without = {res[1]:.6f} a.u.")
assert abs(res[1] - abs(Hb[0, 1])) > 1e-2
HS, dHS, AS, vS = interp(WS, k)
assert abs(AS - A - mS['shift']*np.eye(2)).max() < 1e-7 and abs(vS - v).max() < 1e-7
print(f"A shifted by {mS['shift']} bohr: AW11 change = {(AS-A)[0,0].real:.6f} bohr, max v change = {abs(vS-v).max():.1e} a.u.")
print(f"B: a = {mB['a']} bohr, cos {mB['cos']} Ha, sin {mB['sin']} Ha, sigma = {mB['sigma']} bohr")
kB = 0.3*np.pi/mB['a']
Hw, dH, A, v = interp(WB, kB)
eB, UB = eig_fixed(Hw)
Hc, dHc = centre_convention(WB['R'], WB['HR'], WB['tau'], kB)
Uc = eig_fixed(Hc)[1]
print(f"B: centres = {WB['tau'][0]:.6f}, {WB['tau'][1]:.6f} bohr; k = {kB:.6f} 1/bohr; e2 - e1 = {eB[1]-eB[0]:.6f} Ha")
print(f"B: |v12| no A = {abs((dag(UB)@dH@UB)[0,1]):.6f}, centres = {abs((dag(Uc)@dHc@Uc)[0,1]):.6f}, full = {abs((dag(UB)@v@UB)[0,1]):.6f} a.u.")
tau, res = pxp_gauge(mB, WB, 2.0, kB)
print(f"B: PxP centres = {tau[0]:+.6f}, {tau[1]:+.6f} bohr, |v12| = {res[0]:.6f} a.u.")
for nm, r in (("A", rA), ("B", rB), ("nonlocal", rN)):
    print(f"{nm}: max error full {r['full']:.1e}, no A {r['bare']:.4f}, centres {r['centre']:.4f} a.u.")
print(f"nonlocal: D = {mN['D']} Ha bohr, s = {mN['s']} bohr, max|v - p| = {rN['vp']:.6f} a.u.")

# band crossing at the zone edge of a doubled cell
kD, h = np.pi/mD['a'], 1e-4
Hw, dH, A, v = interp(WD, kD)
C, H, dHk, E = gauge(mD, kD)[:4]
br = (gauge(mD, kD + h)[3][1] - gauge(mD, kD - h)[3][0])/(2*h)
ev = np.linalg.eigvalsh(dH)
assert abs(E[1] - E[0]) < 1e-9 and abs(dH - dag(C) @ dHk @ C).max() < 1e-6
assert abs(ev - np.array([-br, br])).max() < 1e-6 and br > 1e-2
print(f"crossing (a = {mD['a']} bohr, cos {mD['cos']} Ha, k = pi/a): max|AW| = {abs(A).max():.4f} bohr")
print(f"crossing: eig dHW = {ev[0]:+.6f}, {ev[1]:+.6f}, branch slope = {br:.6f} a.u.")

# entangled three-function subspace
row3 = d33 = 0
for f in FRAC:
    kk = f*np.pi/mE['a']
    C, H, dHk, E = gauge(mE, kk)[:4]
    Hw, dH, A, v = interp(WE, kk)
    e3, U3 = eig_fixed(Hw)
    dC = deriv(lambda t: gauge(mE, t)[0], kk)
    Y = dag(dC) @ (np.eye(len(GI)) - C @ dag(C)) @ H @ C
    vex = dag(C) @ dHk @ C
    assert abs(vex - v + Y + dag(Y)).max() < 1e-6
    miss = dag(U3) @ (vex - v) @ U3
    assert abs(e3[:2] - E[:2]).max() < 1e-8 and abs(miss[:2, :2]).max() < 1e-6
    row3, d33 = max(row3, abs(miss[2]).max()), max(d33, abs(miss[2, 2]))
    if f == 0.3:
        print(f"entangled, k = 0.3 pi/a: e3 interpolated {e3[2]:.6f}, exact {E[2]:.6f} Ha")
        print(f"entangled: max|Delta| frozen block = {abs(miss[:2,:2]).max():.1e} a.u.")
        print("entangled: |Delta| 13, 23, 33 =", *[f"{abs(z):.6f}" for z in miss[:, 2]], "a.u.")
assert row3 > 1e-3 and d33 > 1e-5
print("finished without a failed check")
```

Output:

```
plane waves 33, mesh N = 65, grid 48 points/cell, test k/(pi/a) = [0.13, 0.3, -0.62, 0.91]
velocity unit = 2.187691e+06 m/s, 1 Ha = 27.21139 eV
A: a = 6.0 bohr, cos {1: -0.8} Ha, sin {2: 0.1} Ha, sigma = 1.0 bohr
A: k = 0.3 pi/a = 0.157080 1/bohr
A: centres = -0.001242, 0.153445 bohr
A: H(R=0a) 11,12,21,22 = -0.370521 +0.037007 +0.037007 +0.392618 Ha
A: H(R=1a) 11,12,21,22 = -0.001787 +0.009784 -0.008913 +0.026621 Ha
A: H(R=2a) 11,12,21,22 = -0.000102 +0.000860 -0.000851 +0.002361 Ha
A: x(R=0a) 11,12,21,22 = -0.001242 +0.805954 +0.805954 +0.153445 bohr
A: x(R=1a) 11,12,21,22 = +0.001723 +0.037932 +0.032379 +0.048834 bohr
A: x(R=2a) 11,12,21,22 = +0.000687 +0.009886 +0.009658 +0.011856 bohr
A: HW 11 = -0.372521, 22 = +0.421672, 12 = +0.037527+0.016794i Ha
A: dHW 11 = +0.019702, 22 = -0.313527, 12 = -0.004357+0.053524i a.u.
A: AW 11 = -0.000128, 22 = +0.196648, 12 = +0.834947+0.004736i bohr
A: vW 11 = -0.007986, 22 = -0.285839, 12 = -0.003900-0.602200i a.u.
A: U 11,12,21,22 = +0.998670+0.000000i +0.047063+0.021061i -0.047063+0.021061i +0.998670+0.000000i
A: e1, e2, e3(exact) = -0.374644, 0.423794, 0.882379 Ha
A: e2 - e1 = 0.798438 Ha = 21.7266 eV
A: dHbar 11, 22 = +0.016974, -0.310799 a.u.
A: exact p 11, 22 = +0.016974, -0.310799 a.u.
A: band slopes = +0.016974, -0.310799 a.u.
A: v11, v22 = +3.7134e+04, -6.7993e+05 m/s
A: Abar 11, 22 = -0.078290, +0.274811, 12 = +0.821990-0.001062i bohr
A: dHbar 12 = +0.011219+0.060494i a.u., modulus 0.061526
A: i(e1-e2)Abar 12 = -0.000848-0.656308i a.u.
A: vbar 12 = +0.010371-0.595814i a.u., exact p 12 = +0.010371-0.595814i a.u.
A: |v12| = 0.595904 a.u. = 1.3037e+06 m/s
A: |dHbar12|^2/|v12|^2 = 1.0660e-02
A: Wannier-gauge (i[H,A])_11 = -0.027688 a.u.
A: max|vW error| at N = 5, 9, 17: 8.00e-03 5.32e-04 1.37e-06 a.u.
A: PxP centres = -0.733474, +0.885678 bohr
A: PxP gauge |v12| with centres = 0.595904, without = 0.045543 a.u.
A shifted by 1.3 bohr: AW11 change = 1.300000 bohr, max v change = 1.8e-14 a.u.
B: a = 8.0 bohr, cos {2: -0.6, 1: 0.05} Ha, sin {1: 0.04} Ha, sigma = 0.9 bohr
B: centres = -0.040305, 4.035253 bohr; k = 0.117810 1/bohr; e2 - e1 = 0.127864 Ha
B: |v12| no A = 0.229050, centres = 0.068060, full = 0.069007 a.u.
B: PxP centres = -0.040300, +4.035248 bohr, |v12| = 0.069007 a.u.
A: max error full 2.0e-13, no A 0.7154, centres 0.7212 a.u.
B: max error full 1.4e-13, no A 0.2194, centres 0.0014 a.u.
nonlocal: max error full 2.2e-13, no A 0.6553, centres 0.6609 a.u.
nonlocal: D = 0.3 Ha bohr, s = 0.7 bohr, max|v - p| = 0.046962 a.u.
crossing (a = 8.0 bohr, cos {2: -0.6} Ha, k = pi/a): max|AW| = 4.0000 bohr
crossing: eig dHW = -0.211430, +0.211430, branch slope = 0.211430 a.u.
entangled, k = 0.3 pi/a: e3 interpolated 1.200100, exact 0.882379 Ha
entangled: max|Delta| frozen block = 9.8e-14 a.u.
entangled: |Delta| 13, 23, 33 = 0.028784 0.391501 0.197375 a.u.
finished without a failed check
```
